# The Zerbst Plot: Generation Lifetime from Slope, Generation Velocity from Intercept, part 2

A p-type silicon capacitor is stepped at $t=0$ to a constant gate voltage $V$ above flat band. Its depletion width $W$ shrinks from $W_0$ to $W_F$ as inversion charge $Q_n$ builds up, and its high-frequency capacitance $C$ rises to $C_F$. The Zerbst line plots $-d(C_{ox}/C)^2/dt$ against $C_F/C-1$; its slope $m$ and intercept $b$ should give the generation lifetime $\tau_g$ and the width-independent generation velocity $S$. How accurate are they?

Charges and capacitances are per unit gate area. $N$ is the acceptor density, $q$ the elementary charge, $\varepsilon$ the silicon permittivity, $C_{ox}$ the dielectric capacitance, $\ell=\varepsilon/C_{ox}$, $n_i$ the intrinsic density, $V_T=kT/q$ and $\phi_B=V_T\ln(N/n_i)$. The potential $\psi$ is zero in the neutral substrate; $z$ is depth from the interface.

For full depletion and a thin electron sheet,

$$\psi(z)=\frac{qN}{2\varepsilon}(W-z)^2 ,\qquad \psi(0)=\frac{qNW^2}{2\varepsilon}. \tag{1}$$

$$V=\frac{Q_n+qNW}{C_{ox}}+\frac{qNW^2}{2\varepsilon}. \tag{2}$$

$$\frac{dQ_n}{dt}=-qN\,\frac{C_{ox}}{C}\,\frac{dW}{dt}. \tag{4}$$

$$\frac{dQ_n}{dt}=-\frac{qN\varepsilon}{2C_{ox}}\frac{d}{dt}\left(\frac{C_{ox}}{C}\right)^2. \tag{5}$$

Midgap defects with equal capture times $\tau_0=\tau_g/2$ generate pairs at the net rate

$$U=\frac{n_i^2-np}{\tau_0\,(n+p+2n_i)} . \tag{6}$$

The line assumes a generating width $W-W_F$:

$$\frac{dQ_n}{dt}=qn_i\left(\frac{W-W_F}{\tau_g}+S\right). \tag{9}$$

$$\tau_g=\frac{2n_iC_{ox}}{NC_Fm},\qquad S=\frac{\varepsilon Nb}{2n_iC_{ox}}. \tag{12}$$

If a wrong $C_F'$, with width $W_F'$, is used, the bracket in (9) regroups as

$$\frac{W-W_F'}{\tau_g}+\left(S+\frac{W_F'-W_F}{\tau_g}\right). \tag{13}$$

The time to reach $W$ is

$$t=\frac{N\tau_g}{n_i}\left[\frac{W_0-W}{\ell}+\left(1+\frac{W_F-S\tau_g}{\ell}\right)\ln\frac{W_0-W_F+S\tau_g}{W-W_F+S\tau_g}\right]. \tag{14}$$

With quasi-Fermi levels split by $qv$, the electron and hole densities $n$, $p$, the half-rate edges of generation and the approximate width $W_g$ between them are

$$p=Ne^{-\psi/V_T},\qquad n=\frac{n_i^2}{N}e^{(\psi-v)/V_T},\qquad np=n_i^2e^{-v/V_T}. \tag{15}$$

$$\psi_1=\phi_B-V_T\ln2,\qquad \psi_2=v+\phi_B+V_T\ln2. \tag{17}$$

$$W_g=\sqrt{W^2-\tfrac12W_F^2}-\frac{W_F}{\sqrt2}. \tag{18}$$

Example: 30 nm HfO$_2$ on 1 nm SiO$_2$ (6.85 nm SiO$_2$ equivalent), $T=300$ K, $N=2\times10^{15}$ cm$^{-3}$, $n_i=10^{10}$ cm$^{-3}$, $V=3$ V, $\tau_g=20$ µs, $S=1$ cm/s; $C_{ox}=504.11$, $C(0)=7.437$, $C_F=15.712$ nF/cm²; $W_0=1.3724$, $W_F=0.6388$, $\ell=0.02055$ µm. A transient computed from (2) and (9) returned its inputs.

### A transient without the assumed width

The size of this error can be found by abandoning both the depletion approximation and Eq. (9). Let $F=-d\psi/dz$ be the electric field. Multiplying Poisson's equation by $d\psi/dz$ turns it into $d(F^2)/d\psi=(2q/\varepsilon)(N-p+n)$. With the densities (15), integration from the substrate gives

$$F^2=\frac{2qN}{\varepsilon}\left[\psi+V_T(e^{-\psi/V_T}-1)+\frac{n_i^2V_T}{N^2}e^{-v/V_T}(e^{\psi/V_T}-1)\right]. \tag{20}$$

The tiny electron density of the neutral substrate has been left out of its charge balance. Since $|dz|=d\psi/F$, the electron charge, the acceptor charge less that of the holes, and the total generation are integrals over $\psi$. Inside the depletion region and away from the electrons, Eq. (20) reduces to $F^2=2qN(\psi-V_T)/\varepsilon$, so distances follow from Eq. (1) with $\psi$ replaced by $\psi-V_T$.

With this replacement and the edges (17), the sharp-edge width was tested against the full integral of Eq. (6) at $v=0.3$, 1.0 and 1.8 V. The largest difference was 0.6% of the integral. The edge picture is therefore sound for these conditions.

A complete transient was then computed from Eq. (20), with $S=1$ cm/s added to the integrated bulk generation. The capacitance was obtained by differentiating the silicon charge at fixed $Q_n$. A Zerbst line was fitted between 25% and 75% of the largest value of $C_F/C-1$. The results, with the same inputs as before, were:

- apparent lifetime 15.6 µs, which is 22% below the input of 20 µs;
- apparent $S=1.27$ cm/s, which is 27% above the input of 1 cm/s;
- apparent $S=0.24$ cm/s when the true $S$ was set to zero.

Halving the number of mesh points moved the lifetime by 0.02 µs and $S$ by 0.003 cm/s, so these shifts are not numerical errors. The line that returned its inputs in the first half does not do so once generation is computed from Eq. (6).

The causes can be separated. Fitting the true generation rate directly against the width inferred from $C$ bypasses the charge relation (5). This gave 17.7 µs, 12% below the input. The rest of the shift, from 17.7 to 15.6 µs, enters through Eq. (5).

### The inversion layer has a thickness

Equation (5) rests on a sheet of electrons without thickness. To find what a real layer does, let $Q_b=qNW$ and let $F_b=Q_b/\varepsilon$ be the field just below the layer, treated as constant across it. Within the layer the last term of Eq. (20) gives $F^2=F_b^2+Ae^{\psi/V_T}$, where $A$ does not depend on depth. Differentiating,

$$2F\,dF=\frac{F^2-F_b^2}{V_T}\,d\psi,\qquad |dz|=\frac{d\psi}{F}=\frac{2V_T\,dF}{F^2-F_b^2}.$$

The electrons add a potential drop equal to the integral of $F-F_b$ over depth:

$$\Delta\psi=\int_{F_b}^{F_s}\frac{2V_T\,dF}{F+F_b}
=2V_T\ln\frac{F_s+F_b}{2F_b}
=2V_T\ln\left(1+\frac{Q_n}{2Q_b}\right), \tag{21}$$

where the surface field is $F_s=(Q_n+Q_b)/\varepsilon$. Add $\Delta\psi$ to Eq. (2) and differentiate at constant $V$. The derivative of $V$ with respect to $Q_b$ at fixed $Q_n$ is still $1/C$, by the definition of the high-frequency capacitance. The derivative with respect to $Q_n$ gains $2V_T/(2Q_b+Q_n)$. Hence

$$(1+r)\frac{dQ_n}{dt}=-\frac{C_{ox}}{C}\frac{dQ_b}{dt},\qquad r=\frac{2V_TC_{ox}}{2Q_b+Q_n}. \tag{22}$$

For a given $dQ_b/dt$, ignoring the thickness, as Eq. (4) does, overstates the rate of electron collection by the factor $1+r$. At the start, $Q_n\to0$ and $r=V_TC_{ox}/Q_b$. The peak silicon field is 0.0424 MV/cm, so $Q_b/C_{ox}=F_b\ell=0.087$ V and $r=0.0259/0.087=0.30$. About 52 electrons are then collected per neutralized acceptor, not the 68 of the sheet model. At the end, the dielectric drop $(Q_n+Q_b)/C_{ox}$ is 2.083 V, while $Q_b/C_{ox}$ is about 0.04 V; then $r=0.0517/2.12=0.024$. The overstatement is thus larger at large $W$. It steepens the line and shortens the apparent lifetime, which is the direction of the remaining shift. In the fitted window, dividing the ordinate by $1+r$ raises the apparent lifetime from 15.6 to 17.3 µs, most of the way to 17.7 µs. Equation (5) carries a second error from the same layer. By Eq. (21), $\Delta\psi$ also depends on $Q_b$, so $1/C$ gains the term $-2V_TQ_n/[Q_b(2Q_b+Q_n)]$, which changes as $Q_n$ grows. In the fuller model Eq. (5) therefore overstates the rate by a factor of 1.61 at the start, where $1+r=1.30$, and by 1.06 in the middle of the range, where $1+r=1.04$.

Two remedies follow from the model. Plotting the rate against $W_g$ of Eq. (18) instead of $W-W_F$ addresses the first error. Leaving out the earliest part of the transient, where $r$ is largest, reduces the second.

### Which surface does the intercept see?

It is tempting to identify $S$ with generation at the interface under the gate. For interface defects at the intrinsic level with equal capture rates, the argument leading to Eq. (6) gives the same dependence on the surface densities. If $S_0$ is the velocity of the fully depleted interface, the presence of a surface electron density $n_s$ reduces it to

$$S_{int}=S_0\,\frac{2n_i}{n_s+2n_i}. \tag{23}$$

The first electrons to arrive fill the defects and stop their generation. A reduction to 1% needs $n_s=198n_i$. In the example, bulk generation at its steady rate would supply this density in 26 µs. The real time is longer, because the defects in the bulk and at the interface start almost empty of electrons and must first fill. For capture cross-sections between $10^{-14}$ and $10^{-16}$ cm², screening takes from about a millisecond to some tenths of a second. The transient lasts minutes: 272 s by Eq. (14), and about 210 s to the same point, 2% above the final width, when generation and the electron layer are treated more fully. Under a uniform gate, $S_0$ has therefore disappeared before the first useful capacitance reading. The intercept does not measure it.

What can remain in $S$ is generation outside the screened area, such as a depleted strip of bare surface around the gate whose area stays constant. Another contribution is diffusion from the neutral substrate. Let $D$ be the electron diffusion coefficient, $\tau_r$ the recombination lifetime, and $L=\sqrt{D\tau_r}$. With $x$ measured from the depletion edge into the substrate, the electron density satisfies

$$L^2\frac{d^2n}{dx^2}=n-\frac{n_i^2}{N},\qquad n(0)=0
\quad\Rightarrow\quad n=\frac{n_i^2}{N}\left(1-e^{-x/L}\right).$$

The flux into the depletion region is $D\,dn/dx$ at $x=0$, namely $Dn_i^2/(NL)$. Divided by $n_i$, it adds to $S$ the amount

$$S_{diff}=\frac{n_iD}{NL}. \tag{24}$$

For $D=30$ cm²/s and $L=245$ µm, obtained by setting $\tau_r$ equal to 20 µs, this is $(5\times10^{-6})(30)/(0.0245)=0.006$ cm/s. It is negligible here, but it grows in proportion to $n_i$ and so gains weight on heating.

Generation at the side of the depletion region behaves differently, because the side area grows with $W$. For a circular gate of diameter $d$, the active side area is about $\pi d(W-W_F)$. Dividing by the gate area $\pi d^2/4$ shows that a side velocity $S_{side}$ adds $4S_{side}/d$ to $1/\tau_g$. Surface generation can thus appear in the slope. With $d=0.5$ mm and $S_{side}=10$ cm/s the addition is 1.6% of $1/\tau_g$; it scales as $1/d$, so small gates are affected more.

### Leakage and field

A high-permittivity stack may lose inversion electrons to the gate. If $J$ is the magnitude of this leakage current density, the right side of Eq. (9) becomes $qn_i[(W-W_F)/\tau_g+S-J/(qn_i)]$. Each 1 nA/cm² therefore lowers the apparent $S$ by 0.62 cm/s if it is constant in time and $C_F$ is the final capacitance without leakage. With leakage, the capacitor settles where generation balances it, at a width larger than $W_F$. In the fuller model, with $S$ fading as $1-e^{-v/V_T}$ near equilibrium, the excess is about 3% when $J=qn_iS$ (the linear law (9) gives none there) and about 20% at twice that current. If $J$ exceeds $qn_iS$ and the linear law (9) holds, using the capacitance measured there as $C_F$ brings the apparent velocity to zero, by Eq. (13), whatever the true $S$. An intercept near zero can thus be a sign of leakage. A leakage that grows as the dielectric field builds up also subtracts more at small $W$ than at large $W$, which steepens the line. By Eq. (9), the total generation current at the start of the example is 7.5 nA/cm², and the part due to $S$ is 1.6 nA/cm². A leakage well below the second figure is a condition for a meaningful intercept.

For an ideal stack, a rough tunnelling estimate in the semiclassical (WKB) approximation gives $2\times10^{-20}$ A/cm² at the end of the transient if only electrons in the lowest level of the inversion layer are counted. Thermally excited electrons meet a thinner and lower barrier and raise the estimate by several orders of magnitude, but for the assumed HfO$_2$ conduction-band offset of 1.5 eV it remains far below the generation current; an offset 0.3 eV lower would raise it to the nA/cm² level or above. Both estimates exclude conduction through defects in the HfO$_2$, which can be far larger and has to be measured on the actual film.

The silicon field can also help carriers to tunnel out of the bulk defects, so that $\tau_g$ is not a constant. The Hurkx model of this process, with a rough tunnelling mass, adds 31% to the emission averaged over the depletion region at the start, and 17% at $W_F$. This would shorten the apparent lifetime by roughly a quarter, an effect as large as the bias found above. It is an estimate, not part of the computed transients. For charged centres, Poole–Frenkel lowering of the emission barrier, which this model omits, can have an effect of similar size. Avalanche multiplication is negligible: the ionization integral at the peak field is about $10^{-12}$.

### The model beside a real capacitor

The doping is that of a lightly doped silicon wafer, and the lifetime and $S$ are rough values chosen for illustration; clean silicon can have a much longer $\tau_g$. The 30 nm HfO$_2$ film is far thicker than a transistor's gate dielectric, which is a few nanometres thick. It was chosen to keep leakage low, with final fields of 3.0 MV/cm in the SiO$_2$ and 0.59 MV/cm in the HfO$_2$. In a transistor-like stack, leakage is the first assumption to fail, and it can falsify both the intercept and the final capacitance. The electron layer matters more there too. A rough quantum estimate of its mean depth at the final charge is 1.5 nm, equivalent to 7% of the present 6.85 nm SiO$_2$ equivalent; for a 1 nm equivalent and the same depth it would be about half. Boltzmann statistics give a final surface electron density 4.6 times the effective density of states used for the conduction band, so the classical layer in Eq. (21) is itself a rough description.

Temperature must be known as well. With $n_i\propto T^{3/2}e^{-E_g/(2kT)}$ and a gap $E_g$ falling linearly with temperature, $n_i$ changes by about 8% per kelvin at 300 K. By Eq. (12), a sample 1 K warmer than assumed yields a lifetime about 8% too short and an $S$ about 8% too large. The capacitor must also be dark, since light adds pairs that Eq. (9) would count as thermal generation.

For the example and the fitted window, then, the slope gives a lifetime that is short by about a fifth from the plotting model alone, with field-enhanced emission possibly lowering it further. If the early part of the transient is included in the fit together with the later part, the shortfall grows to between about a third and a half, depending on the window and on how the early points are weighted; a fit to the upper half of the abscissa range alone is short by a half to nearly two thirds. The intercept is less secure: in the fitted window, and for defects at midgap, a reading of 0.2 cm/s is compatible with no width-independent generation at all. For a level 0.1 eV from midgap the false reading rises to about 0.8 cm/s, because generation then extends further towards both edges of the depletion region. With early data included, the false contribution for midgap defects can even be negative. The main computed values are collected in the numerical output that follows.

## Computed values

```
Temperature 300 K; kT/q 25.852 mV
Doping 2.0e+15 cm^-3; intrinsic density 1.0e+10 cm^-3
HfO2 30 nm (k=20), SiO2 1 nm (k=3.9); EOT 6.85 nm
Gate voltage above flat band 3.0 V
Input lifetime 20.0 us; input S 1.00 cm/s
Cox 504.11 nF/cm^2; CF 15.712 nF/cm^2
C at t=0 7.437 nF/cm^2; phi_B 0.3156 V
Initial width 1.3724 um; final width 0.6388 um
Plot points: t (s), C (nF/cm^2), CF/C-1, ordinate (1/s)
     27.25    7.965   0.9727  20.4703
     81.75    9.193   0.7092  16.2428
    136.26   10.680   0.4712  12.4248
    190.76   12.433   0.2637   9.0966
    245.26   14.396   0.0914   6.3323
Fitted slope 16.0425 1/s; intercept 4.8662 1/s
Extracted lifetime 20.000 us = 2.0000e-05 s
Extracted S 1.0000 cm/s = 1.0000e-02 m/s
Time to W = 1.02 WF: integrated 272.51 s, formula 272.51 s
CF read 1% high: lifetime 20.000 us, S 0.9674 cm/s
Fuller model, fit over 25-75% of the abscissa range:
  apparent lifetime 15.64 us; apparent S 1.267 cm/s
  lifetime with width error only 17.66 us
  apparent S when true S is zero 0.236 cm/s
  final width from its capacitance 0.6594 um
  half-mesh shift: lifetime -0.0189 us, S -0.0027 cm/s
Sharp-edge generation width, worst error 0.56 %
Interface generation screened to 1% after 26.4 us
Diffusion: D 30 cm^2/s, L 245 um, added S 0.00612 cm/s
Side wall: gate 0.5 mm, S_side 10 cm/s, added to 1/tau 1.60 %
Generation current at start 7.479 nA/cm^2
S lost per 1 nA/cm^2 of gate leakage 0.624 cm/s
Final dielectric drop 2.083 V; fields SiO2 3.04, HfO2 0.593 MV/cm
WKB tunnelling current, rough 2.0e-20 A/cm^2
Peak silicon field 0.0424 MV/cm; ionization integral 7.9e-13
Hurkx mean added emission: start 31 %, end 17 %
Quantum layer depth 1.45 nm; share of EOT 7.1 %
Boltzmann surface density / 2.8e19 cm^-3 at end 4.59
Change of ni per kelvin 8.3 %
```
